# Resistance of a linear ion-drift memristor as a function of charge: verification in Python

```python
"""
Linear ion-drift memristor between its boundaries.
Result under test: R(q) = R0 - (R_off - R_on) q / Q_D, Q_D = D^2/(mu R_on),
where q is the net charge passed since t = 0, R0 the initial resistance,
D the film thickness, mu the ion mobility, R_on and R_off the resistances
of the fully doped and undoped film. It holds while the front position w
stays between 0 and D. Under voltage drive, with flux phi = integral of v dt,
R = sqrt(R0^2 - 2 (R_off - R_on) phi / Q_D).
The simulations use only resistivities, the local field and the ion drift.
All quantities are in SI units unless a printed label says otherwise.
"""
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.integrate import quad, solve_ivp
from scipy.interpolate import CubicSpline

# Chosen model parameters
D = 10e-9
area = 1e-12
rho_on, rho_off = 0.1, 2.0
mu = 1e-14
x0 = 0.2
V0 = 1.0
donor_density = 1e26
donor_charge_number = 2

# Derived formulas
R_on, R_off = rho_on * D / area, rho_off * D / area
dR = R_off - R_on
Q_D = D**2 / (mu * R_on)
R0 = R_off - dR * x0
q_low, q_high = -x0 * Q_D, (1 - x0) * Q_D
phi_on = Q_D * (R0**2 - R_on**2) / (2 * dR)
phi_off = -Q_D * (R_off**2 - R0**2) / (2 * dR)
f_min = V0 / (np.pi * phi_on)


def law_charge(q, start=R0):
    return start - dR * q / Q_D


def law_flux(phi, start=R0):
    return np.sqrt(start**2 - 2 * dR * phi / Q_D)


# Direct physical model: series resistivities and drift in the doped field
def series_resistance(w):
    return (rho_on * w + rho_off * (D - w)) / area


def front_speed(current):
    return mu * rho_on * current / area


def simulate(voltage, duration, w_start=x0 * D, window=None):
    """Integrate the front, then obtain charge by quadrature of the current."""
    def rate(t, y):
        w = y[0] * D
        factor = 1.0 if window is None else window(y[0])
        return [factor * front_speed(voltage(t) / series_resistance(w)) / D]
    times = np.linspace(0, duration, 4001)
    sol = solve_ivp(rate, (0, duration), [w_start / D], method="DOP853",
                    t_eval=times, rtol=1e-11, atol=1e-13,
                    max_step=duration / 200)
    assert sol.success
    x = sol.y[0]
    resistance = series_resistance(x * D)
    current = voltage(times) / resistance
    charge = CubicSpline(times, current).antiderivative()(times)
    return times, x, resistance, current, charge


def close(a, b, rtol=1e-6):
    return np.allclose(a, b, rtol=rtol, atol=0)


# Potential profile, cell by cell, for a front at 0.3 D and 1 microampere
cells, doped_cells, probe_current = 1000, 300, 1e-6
resistivity = np.where(np.arange(cells) < doped_cells, rho_on, rho_off)
cell_voltage = resistivity * probe_current / area * D / cells
assert close(cell_voltage.sum() / probe_current, R_off - 0.3 * dR, 1e-10)
doped_field = cell_voltage[:doped_cells].sum() / (0.3 * D)
assert close(doped_field, R_on * probe_current / D, 1e-10)

# Flux limits by quadrature of v dt = R i dw / speed over front position
def flux_between(w_a, w_b):
    return quad(lambda w: series_resistance(w) / front_speed(1.0), w_a, w_b,
                epsabs=0, epsrel=1e-10)[0]


assert close(flux_between(x0 * D, D), phi_on)
assert close(flux_between(x0 * D, 0), phi_off)
phi_full = Q_D * (R_on + R_off) / 2
assert close(flux_between(0, D), phi_full)

# Full sine cycle that stays inside the boundaries
f_in = 5.0
def sine(freq):
    return lambda t: V0 * np.sin(2 * np.pi * freq * t)


t, x, R, current, q = simulate(sine(f_in), 1 / f_in)
phi = V0 / (2 * np.pi * f_in) * (1 - np.cos(2 * np.pi * f_in * t))
assert x.min() > 0 and x.max() < 1
assert close(R, law_charge(q)) and close(R, law_flux(phi))
half = len(t) // 2
R_half, q_half, phi_half = R[half], q[half], phi[half]
assert close(R[-1], R0) and abs(q[-1]) < 1e-6 * Q_D
Q_D_simulated = q_half / (x[half] - x0)
assert close(Q_D_simulated, Q_D)

# Same voltage on rising and falling branch, different current
t_rise, t_fall = 1 / (12 * f_in), 5 / (12 * f_in)
i_rise, i_fall = CubicSpline(t, current)([t_rise, t_fall])
v_rise, v_fall = sine(f_in)(t_rise), sine(f_in)(t_fall)
assert close(v_rise, v_fall) and i_fall > 1.5 * i_rise
field_doped_max = rho_on * np.abs(current).max() / area
field_undoped_max = rho_off * np.abs(current).max() / area

# Higher frequency leaves less time for drift
f_fast = 50.0
R_fast = simulate(sine(f_fast), 0.5 / f_fast)[2][-1]
assert close(R_fast, law_flux(V0 / (np.pi * f_fast)))
assert R0 - R_fast < 0.2 * (R0 - R_half)

# Two different waveforms with the same final flux
phi_test = 0.04
steady = simulate(lambda s: 1.0 + 0 * s, phi_test)
bipolar = simulate(lambda s: 0.4 + 0.9 * np.cos(40 * np.pi * s), 0.1)
for run in (steady, bipolar):
    assert run[1].min() > 0 and run[1].max() < 1
    assert close(run[2], law_charge(run[4]))
    assert close(run[2][-1], law_flux(phi_test))
assert close(steady[4][-1], bipolar[4][-1])

# Shortened law without the R_on term, starting from the undoped film
short_run = simulate(lambda s: 1.0 + 0 * s, 0.1, w_start=0.0)
R_full_law, q_short = short_run[2][-1], short_run[4][-1]
assert close(R_full_law, law_charge(q_short, R_off))
R_short = R_off * (1 - q_short / Q_D)
assert close(R_full_law - R_short, R_on * q_short / Q_D, 1e-5)
assert R_short < 0.9 * R_full_law

# Window 4x(1-x): still a function of charge, no longer linear
win = simulate(sine(f_in), 0.25 / f_in, window=lambda y: 4 * y * (1 - y))
x_logistic = 1 / (1 + (1 - x0) / x0 * np.exp(-4 * win[4] / Q_D))
assert close(win[1], x_logistic)
R_window, q_window = win[2][-1], win[4][-1]
R_window_linear = law_charge(q_window)
assert abs(R_window / R_window_linear - 1) > 0.01


# Time-stepper with hard boundaries
def clipped_cycle(freq, steps=100000):
    dt = 1 / (freq * steps)
    volts = V0 * np.sin(np.pi * np.arange(2 * steps + 1) / steps)
    volts = volts.tolist()
    w, charge, reached = x0 * D, 0.0, False
    for k in range(steps):
        if k == steps // 2:
            turn = (series_resistance(w), charge)
        i_start = volts[2 * k] / series_resistance(w)
        w_mid = min(D, max(0.0, w + 0.5 * dt * front_speed(i_start)))
        i_mid = volts[2 * k + 1] / series_resistance(w_mid)
        w = min(D, max(0.0, w + dt * front_speed(i_mid)))
        charge += i_mid * dt
        reached = reached or w >= D
    return turn[0], turn[1], series_resistance(w), charge, reached


assert not clipped_cycle(1.01 * f_min)[4]
assert clipped_cycle(0.99 * f_min)[4]
f_hit = 4.0
R_turn, q_turn, R_end, q_end, reached = clipped_cycle(f_hit)
phi_hit = V0 / (np.pi * f_hit)
q_idle = q_turn - q_high
assert reached and close(R_turn, R_on, 1e-8)
assert close(q_idle, (phi_hit - phi_on) / R_on, 1e-3)
assert close(R_end, law_flux(-phi_hit, R_on), 1e-5)
assert close(R_end, law_charge(q_end - q_turn, R_on), 1e-5)
R_wrong = law_charge(q_end)
assert abs(R_wrong - R_end) > R_on

# Ionic charge in the filled film against electronic charge Q_D
ion_charge = donor_charge_number * elementary_charge * donor_density * area * D
conductivity_ratio = (donor_charge_number * elementary_charge
                      * donor_density * mu * rho_on)
assert close(ion_charge / Q_D_simulated, conductivity_ratio)
assert conductivity_ratio < 1e-3


def show(label, value, unit, digits=5):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Film thickness D", D * 1e9, "nm")
show("Film area A", area * 1e12, "um^2")
show("Doped resistivity", rho_on, "ohm m")
show("Undoped resistivity", rho_off, "ohm m")
show("Ion mobility mu", mu, "m^2/(V s)")
show("Initial front fraction x0", x0, "(no unit)")
show("Voltage amplitude V0", V0, "V")
show("R_on", R_on / 1e3, "kohm")
show("R_off", R_off / 1e3, "kohm")
show("Initial resistance R0", R0 / 1e3, "kohm")
show("Crossing charge Q_D", Q_D * 1e6, "uC")
show("Slope dR/dq", -dR / Q_D / 1e9, "kohm/uC")
show("Lower charge limit", q_low * 1e6, "uC")
show("Upper charge limit", q_high * 1e6, "uC")
show("Flux limit to on state", phi_on, "V s")
show("Flux limit to off state", phi_off, "V s")
show("Flux for full crossing from x=0", phi_full, "V s")
show("Lowest safe frequency", f_min, "Hz")
show("Inside cycle: frequency", f_in, "Hz")
show("Inside cycle: half-cycle flux", phi_half, "V s")
show("Inside cycle: half-cycle charge", q_half * 1e6, "uC")
show("Inside cycle: half-cycle x", x[half], "(no unit)")
show("Inside cycle: half-cycle R", R_half / 1e3, "kohm")
show("Inside cycle: final R", R[-1] / 1e3, "kohm")
show("Loop: chosen voltage", v_rise, "V")
show("Loop: current, rising voltage", i_rise * 1e6, "uA")
show("Loop: current, falling voltage", i_fall * 1e6, "uA")
show("Largest doped-side field", field_doped_max, "V/m", 3)
show("Largest undoped-side field", field_undoped_max, "V/m", 3)
show("Fast cycle: frequency", f_fast, "Hz")
show("Fast cycle: half-cycle R", R_fast / 1e3, "kohm")
show("Waveform test: common flux", phi_test, "V s")
show("Waveform test: R, steady drive", steady[2][-1] / 1e3, "kohm")
show("Waveform test: R, bipolar drive", bipolar[2][-1] / 1e3, "kohm")
show("Waveform test: common charge", steady[4][-1] * 1e6, "uC")
show("From x=0, 1 V for 0.1 s: charge", q_short * 1e6, "uC")
show("From x=0: R, full law", R_full_law / 1e3, "kohm")
show("From x=0: R, shortened law", R_short / 1e3, "kohm")
show("Window 4x(1-x): charge at T/4, 5 Hz", q_window * 1e6, "uC")
show("Window 4x(1-x): R", R_window / 1e3, "kohm")
show("Linear law at that charge: R", R_window_linear / 1e3, "kohm")
show("Boundary cycle: frequency", f_hit, "Hz")
show("Boundary cycle: half-cycle flux", phi_hit, "V s")
show("Boundary cycle: charge at reversal", q_turn * 1e6, "uC")
show("Boundary cycle: charge at fixed front", q_idle * 1e6, "uC")
show("Boundary cycle: final net charge", q_end * 1e6, "uC")
show("Boundary cycle: final R", R_end / 1e3, "kohm")
show("Original law misused there: R", R_wrong / 1e3, "kohm")
show("Assumed donor density", donor_density, "m^-3")
show("Assumed donor charge number", donor_charge_number, "(no unit)")
show("Ionic charge filling the film", ion_charge * 1e12, "pC")
show("Ionic/electronic conductivity", conductivity_ratio, "(no unit)")
print("ALL CHECKS PASSED")
```

Running it gives:

```
Film thickness D: 10 nm
Film area A: 1 um^2
Doped resistivity: 0.1 ohm m
Undoped resistivity: 2 ohm m
Ion mobility mu: 1e-14 m^2/(V s)
Initial front fraction x0: 0.2 (no unit)
Voltage amplitude V0: 1 V
R_on: 1 kohm
R_off: 20 kohm
Initial resistance R0: 16.2 kohm
Crossing charge Q_D: 10 uC
Slope dR/dq: -1.9 kohm/uC
Lower charge limit: -2 uC
Upper charge limit: 8 uC
Flux limit to on state: 0.0688 V s
Flux limit to off state: -0.0362 V s
Flux for full crossing from x=0: 0.105 V s
Lowest safe frequency: 4.6266 Hz
Inside cycle: frequency: 5 Hz
Inside cycle: half-cycle flux: 0.063662 V s
Inside cycle: half-cycle charge: 6.1419 uC
Inside cycle: half-cycle x: 0.81419 (no unit)
Inside cycle: half-cycle R: 4.5304 kohm
Inside cycle: final R: 16.2 kohm
Loop: chosen voltage: 0.5 V
Loop: current, rising voltage: 31.864 uA
Loop: current, falling voltage: 82.501 uA
Largest doped-side field: 9.65e+06 V/m
Largest undoped-side field: 1.93e+08 V/m
Fast cycle: frequency: 50 Hz
Fast cycle: half-cycle R: 15.435 kohm
Waveform test: common flux: 0.04 V s
Waveform test: R, steady drive: 10.509 kohm
Waveform test: R, bipolar drive: 10.509 kohm
Waveform test: common charge: 2.9952 uC
From x=0, 1 V for 0.1 s: charge: 8.1726 uC
From x=0: R, full law: 4.4721 kohm
From x=0: R, shortened law: 3.6549 kohm
Window 4x(1-x): charge at T/4, 5 Hz: 2.1719 uC
Window 4x(1-x): R: 12.905 kohm
Linear law at that charge: R: 12.073 kohm
Boundary cycle: frequency: 4 Hz
Boundary cycle: half-cycle flux: 0.079577 V s
Boundary cycle: charge at reversal: 18.777 uC
Boundary cycle: charge at fixed front: 10.777 uC
Boundary cycle: final net charge: 10.136 uC
Boundary cycle: final R: 17.418 kohm
Original law misused there: R: -3.059 kohm
Assumed donor density: 1e+26 m^-3
Assumed donor charge number: 2 (no unit)
Ionic charge filling the film: 0.32044 pC
Ionic/electronic conductivity: 3.2044e-08 (no unit)
ALL CHECKS PASSED
```
